# The Runge–Lenz vector and its commutators for Coulomb scattering: a program that tests the result

```python
# Coulomb scattering from so(3,1). Hartree units, mass 1.
# H = p^2/2 + kappa/r, E = k^2/2, eta = kappa/k (eta > 0 repulsive), rho = k r.
# A = (p x L - L x p)/2 + kappa rhat, K = A/k, [K_i,K_j] = -i eps_ijk L_k.
# On momentum directions n: K_pm = (n x L - L x n)/2 +- eta n (out: +, in: -),
# S K_- = K_+ S.  Result under test: S_l/S_{l-1} = (l + i eta)/(l - i eta), where
# u_l ~ exp(-i(th - l pi/2)) - S_l exp(i(th - l pi/2)), th = rho - eta ln(2 rho).
# Real operators are used in the exact part: p = -i D, L = -i M, M = r x D.
import numpy as np
import mpmath as mp
from sympy import QQ
from sympy.polys.rings import ring
from scipy.special import eval_legendre
from scipy.constants import physical_constants as pc

# ---- exact operator algebra on g(x,y,z,s) exp(-r), s = 1/r ----
R, x, y, z, s, kap = ring("x,y,z,s,kap", QQ)
X = [x, y, z]
half = QQ(1, 2)
def D(i, g): return g.diff(X[i]) - X[i]*s**3*g.diff(s) - X[i]*s*g
def M(i, g): return X[(i+1) % 3]*D((i+2) % 3, g) - X[(i+2) % 3]*D((i+1) % 3, g)
def nh(i, g): return X[i]*s*g
def cross(U, V, i, g):
    j, m = (i+1) % 3, (i+2) % 3
    return U(j, V(m, g)) - U(m, V(j, g))
def A0(i, g): return -(cross(D, M, i, g) - cross(M, D, i, g))*half
def A(i, g): return A0(i, g) + kap*nh(i, g)
def Awrong(i, g): return A0(i, g) - kap*nh(i, g)
def N(i, g): return (cross(nh, M, i, g) - cross(M, nh, i, g))*half  # K_pm = -iN +- eta n
def dot(U, V, g): return U(0, V(0, g)) + U(1, V(1, g)) + U(2, V(2, g))
def H(g): return -dot(D, D, g)*half + kap*s*g
def com(U, i, V, j, g): return U(i, V(j, g)) - V(j, U(i, g))
points = [(QQ(1), QQ(2), QQ(2), QQ(1, 3), QQ(-1)), (QQ(2), QQ(-3), QQ(6), QQ(1, 7), QQ(5, 2))]
def vanishes(g):
    for pt in points:
        total = QQ(0)
        for mon, c in g.terms():
            for v, e in zip(pt, mon):
                c = c*v**e
            total += c
        if total != 0:
            return False
    return True
g = 1 + 2*x - 3*y*z + x*x*y + 5*z*s + x*y*z*z
for i in range(3):
    j, m = (i+1) % 3, (i+2) % 3
    assert vanishes(H(A(i, g)) - A(i, H(g)))
    assert not vanishes(H(Awrong(i, g)) - Awrong(i, H(g)))
    assert vanishes(com(M, i, M, j, g) + M(m, g))
    assert vanishes(com(M, i, A, j, g) + A(m, g))
    assert vanishes(com(A, i, A, j, g) + 2*H(M(m, g)))
    assert vanishes(A0(i, g) - (dot(M, M, D(i, g)) - D(i, dot(M, M, g)))*half)
    assert vanishes(com(N, i, N, j, g) - M(m, g))
    assert vanishes(com(N, i, nh, j, g) + com(nh, i, N, j, g))
    assert vanishes(com(M, i, N, j, g) + N(m, g))
assert vanishes(dot(M, A, g))
assert vanishes(dot(A, A, g) - kap**2*g - 2*H(g - dot(M, M, g)))
assert vanishes(dot(N, N, g) - dot(M, M, g) + g)
assert vanishes(dot(N, nh, g) + dot(nh, N, g))
assert vanishes(dot(M, N, g)) and vanishes(dot(M, nh, g))
P = [R.one, z*s]
for n in range(1, 5):
    P.append(((2*n+1)*z*s*P[n] - n*P[n-1])*QQ(1, n+1))
for j in range(1, 5):
    up, dn = QQ(j+1, 2*j+1), QQ(j, 2*j+1)
    assert vanishes(N(2, P[j]) - P[j+1]*(j+1)*up + P[j-1]*j*dn)
    u, du = s**2, -2*s**3 - s**2          # u = exp(-r)/r^2 and its derivative
    rise = -(j+1)*(du - (j+1)*s*u) + kap*u
    fall = j*(du + j*s*u) + kap*u
    assert vanishes(A(2, s*u*P[j]) - s*(P[j+1]*rise*up + P[j-1]*fall*dn))
assert vanishes(N(2, P[0]) - P[1])

# ---- Dollard-evolved packet: <f,l=1|U^+ rhat_z U|f,l=0>/c_1 -> sign(t) ----
pg = np.linspace(0.2, 1.8, 1001)
rg = np.arange(0.125, 280.0, 0.25)
dp, dr = pg[1]-pg[0], 0.25
prof = np.exp(-(pg-1.0)**2/(2*0.15**2))
prof /= np.sqrt(np.sum(prof**2*pg**2)*dp)
arg = np.outer(rg, pg)
j0 = np.sin(arg)/arg
j1 = j0/arg - np.cos(arg)/arg
def direction_element(t, kappa):
    w = prof*np.exp(-0.5j*pg**2*t - 1j*np.sign(t)*kappa/pg*np.log(2*pg**2*abs(t)))
    w = w*pg**2*dp*np.sqrt(2/np.pi)
    R0, R1 = j0 @ w, 1j*(j1 @ w)
    assert abs(np.sum(abs(R0)**2*rg**2)*dr - 1) < 1e-5
    return np.sum(np.conj(R1)*R0*rg**2)*dr
packet = {t: direction_element(t, -1.0) for t in (-120.0, -60.0, 60.0, 120.0)}
for sg in (1.0, -1.0):
    e1, e2 = abs(packet[60*sg]-sg), abs(packet[120*sg]-sg)
    assert e2 < 0.02 and 1.6 < e1/e2 < 2.4      # error falls as 1/t

# ---- S_l from the radial equation: Frobenius series matched to asymptotic series ----
mp.mp.dps = 60
def regular(l, eta, rho):
    b2, b1, pw = mp.mpf(0), mp.mpf(1), rho**(l+1)
    val, der = pw, (l+1)*pw/rho
    for n in range(1, 300):
        b2, b1 = b1, (2*eta*b1 - b2)/(n*(n+2*l+1))
        pw *= rho
        val += b1*pw
        der += (n+l+1)*b1*pw/rho
    return val, der
def amplitudes(l, eta, rho):
    t, f, df = mp.mpc(1), mp.mpc(1), mp.mpc(0)
    for n in range(40):
        t *= ((n+1j*eta)*(n+1j*eta+1) - l*(l+1))/(2j*(n+1)*rho)
        f += t
        df -= (n+1)*t/rho
    e = mp.expj(rho - eta*mp.log(2*rho))
    w, dw = e*f, e*(1j*(1-eta/rho)*f + df)
    val, der = regular(l, eta, rho)
    wr = w*mp.conj(dw) - dw*mp.conj(w)
    return (val*mp.conj(dw) - der*mp.conj(w))/wr, (w*der - dw*val)/wr   # out, in
lmax = 6
gx, gw = np.polynomial.legendre.leggauss(20)
c = [0.0]+[0.5*np.sqrt((2*l+1)*(2*l-1))*np.sum(gw*gx*eval_legendre(l, gx)*eval_legendre(l-1, gx))
           for l in range(1, lmax+1)]
for l in range(1, lmax+1):
    assert abs(c[l] - l/np.sqrt(4*l*l-1)) < 1e-13
def Kz(sign, eta):
    K = np.zeros((lmax+1, lmax+1), complex)
    for l in range(1, lmax+1):
        K[l, l-1] = (-1j*l + sign*eta)*c[l]
        K[l-1, l] = (1j*l + sign*eta)*c[l]
    return K
radial_S = {}
for eta_f in (-2.0, -0.3, 1.5, 4.0):
    eta = mp.mpf(eta_f)
    amp = [amplitudes(l, eta, mp.mpf(40)) for l in range(lmax+1)]
    S = [-(-1)**l*amp[l][0]/amp[l][1] for l in range(lmax+1)]
    o2, i2 = amplitudes(3, eta, mp.mpf(50))
    assert abs(o2/i2 - S[3]) < 1e-12
    assert abs(S[0] - mp.gamma(1+1j*eta)/mp.gamma(1-1j*eta)) < 1e-12
    for l in range(1, lmax+1):
        assert abs(S[l]/S[l-1] - (l+1j*eta)/(l-1j*eta)) < 1e-12
        norm = (l*l+eta**2)/(l*(2*l+1))
        for rho in (mp.mpf("0.7"), mp.mpf(9)):
            val, der = regular(l-1, eta, rho)
            assert abs(((l*l/rho+eta)*val - l*der)/(norm*regular(l, eta, rho)[0]) - 1) < 1e-30
        assert abs(norm*amp[l][0]/amp[l-1][0] - (eta-1j*l)) < 1e-12
        assert abs(norm*amp[l][1]/amp[l-1][1] - (eta+1j*l)) < 1e-12
    Sm = np.diag([complex(v) for v in S])
    assert np.abs(Sm @ Kz(-1, eta_f) - Kz(1, eta_f) @ Sm).max() < 1e-12
    assert np.abs(Sm @ Kz(1, eta_f) - Kz(-1, eta_f) @ Sm).max() > 0.1
    radial_S[eta_f] = np.diag(Sm)

# ---- kernel (1-x)^(a-1) and the amplitude built from the ratios alone ----
with mp.workdps(20):
    a = mp.mpc(1.5, 2.0)
    J = [mp.quad(lambda w: w**(a-1)*mp.legendre(l, 1-w), [0, 0.5, 2]) for l in range(5)]
    assert abs(J[0] - 2**a/a) < 1e-10
    for l in range(1, 5):
        assert abs(J[l]/J[l-1] - (l-a)/(l+a)) < 1e-9
def f_over_S0(eta, k, chi, L=400):
    l = np.arange(L+1)
    co = (2*l+1)*np.concatenate(([1], np.cumprod((l[1:]+1j*eta)/(l[1:]-1j*eta))))
    for _ in range(3):                    # multiply the series by (1 - cos chi)
        l = np.arange(len(co)-1)
        below = np.concatenate(([0], co[:-2]))
        co = co[:-1] - l/(2*l-1)*below - (l+1)/(2*l+3)*co[1:]
    xc = np.cos(chi)
    return np.sum(co*eval_legendre(np.arange(len(co)), xc))/(1-xc)**3/(2j*k)

# ---- worked example: electron on a fixed proton ----
kappa, k = -1.0, 0.5
eta = kappa/k
S = radial_S[eta]
eV = pc["Hartree energy in eV"][0]
ang = pc["Bohr radius"][0]*1e10
def cs(v): return f"{v.real:+.6f}{v.imag:+.6f}i"
print(f"kappa = {kappa:.1f} hartree bohr, k = {k:.2f} 1/bohr, eta = {eta:.2f}")
print(f"E = {k*k/2:.4f} hartree = {k*k/2*eV:.4f} eV")
print(f"Casimir L^2 - K^2 = {-1-eta**2:.2f} (dimensionless)")
for l in range(1, 5):
    print(f"l={l}: c_l = {c[l]:.6f}, <l|K+|l-1> = {cs(Kz(1, eta)[l, l-1])}, <l|K-|l-1> = {cs(Kz(-1, eta)[l, l-1])}")
for l in range(5):
    print(f"S_{l} (radial equation) = {cs(S[l])}")
for l in range(1, 5):
    print(f"S_{l}/S_{l-1}: radial {cs(S[l]/S[l-1])}, algebra {cs((l+1j*eta)/(l-1j*eta))}")
for l in range(1, 5):
    step = np.angle(S[l]/S[l-1])/2
    assert abs(step - np.arctan(eta/l)) < 1e-12
    print(f"sigma_{l}-sigma_{l-1}: radial {step:.6f} rad, arctan(eta/l) {np.arctan(eta/l):.6f} rad")
print(f"sigma_0: radial (mod pi) {np.angle(S[0])/2:.6f} rad, Im lnGamma(1+i eta) {float(mp.im(mp.loggamma(1+1j*eta))):.6f} rad")
print("test packet: centre p = 1.0 1/bohr, width 0.15 1/bohr, kappa = -1")
for t in sorted(packet):
    print(f"t = {t:+.0f} a.u.: rhat_z element/c_1 = {cs(packet[t])}, error {abs(packet[t]-np.sign(t)):.5f}")
for deg in (60, 90, 150):
    chi = np.radians(deg)
    s2 = np.sin(chi/2)**2
    summed = f_over_S0(eta, k, chi)
    closed = -eta/(2*k*s2)*np.exp(-1j*eta*np.log(s2))
    assert abs(summed/closed - 1) < 1e-7
    other = f_over_S0(1.5, 1.0, chi)
    assert abs(other/(-1.5/(2*s2)*np.exp(-1.5j*np.log(s2))) - 1) < 1e-7
    print(f"chi = {deg} deg: f/S_0 summed {cs(summed)} bohr, closed {cs(closed)} bohr")
    print(f"chi = {deg} deg: |f|^2 = {abs(summed)**2:.6f}, Rutherford {eta**2/(4*k*k*s2*s2):.6f} bohr^2/sr")
print(f"dsigma/dOmega(90 deg) = {abs(f_over_S0(eta, k, np.pi/2))**2*ang**2:.4f} angstrom^2/sr")
print("verified")
```

Printed output:

```
kappa = -1.0 hartree bohr, k = 0.50 1/bohr, eta = -2.00
E = 0.1250 hartree = 3.4014 eV
Casimir L^2 - K^2 = -5.00 (dimensionless)
l=1: c_l = 0.577350, <l|K+|l-1> = -1.154701-0.577350i, <l|K-|l-1> = +1.154701-0.577350i
l=2: c_l = 0.516398, <l|K+|l-1> = -1.032796-1.032796i, <l|K-|l-1> = +1.032796-1.032796i
l=3: c_l = 0.507093, <l|K+|l-1> = -1.014185-1.521278i, <l|K-|l-1> = +1.014185-1.521278i
l=4: c_l = 0.503953, <l|K+|l-1> = -1.007905-2.015811i, <l|K-|l-1> = +1.007905-2.015811i
S_0 (radial equation) = +0.966572-0.256397i
S_1 (radial equation) = -0.785060-0.619419i
S_2 (radial equation) = -0.619419+0.785060i
S_3 (radial equation) = +0.486433+0.873718i
S_4 (radial equation) = +0.990834+0.135084i
S_1/S_0: radial -0.600000-0.800000i, algebra -0.600000-0.800000i
S_2/S_1: radial -0.000000-1.000000i, algebra +0.000000-1.000000i
S_3/S_2: radial +0.384615-0.923077i, algebra +0.384615-0.923077i
S_4/S_3: radial +0.600000-0.800000i, algebra +0.600000-0.800000i
sigma_1-sigma_0: radial -1.107149 rad, arctan(eta/l) -1.107149 rad
sigma_2-sigma_1: radial -0.785398 rad, arctan(eta/l) -0.785398 rad
sigma_3-sigma_2: radial -0.588003 rad, arctan(eta/l) -0.588003 rad
sigma_4-sigma_3: radial -0.463648 rad, arctan(eta/l) -0.463648 rad
sigma_0: radial (mod pi) -0.129646 rad, Im lnGamma(1+i eta) -0.129646 rad
test packet: centre p = 1.0 1/bohr, width 0.15 1/bohr, kappa = -1
t = -120 a.u.: rhat_z element/c_1 = -0.999966-0.008010i, error 0.00801
t = -60 a.u.: rhat_z element/c_1 = -0.999869-0.015816i, error 0.01582
t = +60 a.u.: rhat_z element/c_1 = +0.999869-0.015816i, error 0.01582
t = +120 a.u.: rhat_z element/c_1 = +0.999966-0.008010i, error 0.00801
chi = 60 deg: f/S_0 summed -7.461497-2.885493i bohr, closed -7.461497-2.885493i bohr
chi = 60 deg: |f|^2 = 64.000000, Rutherford 64.000000 bohr^2/sr
chi = 90 deg: f/S_0 summed +0.733828-3.932111i bohr, closed +0.733828-3.932111i bohr
chi = 90 deg: |f|^2 = 16.000000, Rutherford 16.000000 bohr^2/sr
chi = 150 deg: f/S_0 summed +2.123016-0.296307i bohr, closed +2.123016-0.296307i bohr
chi = 150 deg: |f|^2 = 4.594993, Rutherford 4.594993 bohr^2/sr
dsigma/dOmega(90 deg) = 4.4805 angstrom^2/sr
verified
```
